# Finding the Fermi level in degenerate n-type gallium arsenide contact layers: verification in Python

```python
"""Fermi level of a degenerate n-type GaAs contact layer.

Result under test: n_Gamma(mu) + n_L(mu) = N has one root mu, lying between
  kT ln(N/N_B)  and  mu0 = 2 E0 / (1 + sqrt(1 + 4 alpha E0)),
and a bracketed Newton iteration finds it. For Gamma alone at T = 0 the
parabolic band overestimates mu by alpha*mu^2.
Symbols: mu Fermi level above the Gamma edge (eV); N net ionised doping;
alpha nonparabolicity (1/eV) in E(1+alpha E) = hbar^2 k^2/(2m);
E0 parabolic Fermi energy at T = 0; N_B Boltzmann effective density.
Internal units: eV, nm, K. A valley is (edge, density-of-states mass, alpha),
with the mass in free-electron masses and including valley degeneracy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, kve

KB = const.k / const.e
A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
CM3 = 1e-21                                              # nm^-3 per cm^-3

# Rough typical GaAs parameters near room temperature
M_G, ALPHA, GAP, EPS = 0.063, 0.60, 1.42, 12.9
DELTA_L, ML_L, MT_L = 0.29, 1.9, 0.075
DELTA_X, ML_X, MT_X = 0.48, 1.3, 0.23
M_HOLE = 0.5
M_L = 4**(2 / 3) * (ML_L * MT_L**2)**(1 / 3)
M_X = 3**(2 / 3) * (ML_X * MT_X**2)**(1 / 3)
GAMMA = (0.0, M_G, ALPHA)
GAMMA_PAR = (0.0, M_G, 0.0)
L_VALLEY = (DELTA_L, M_L, 0.0)
FULL = [GAMMA, L_VALLEY]


def densities(mu, temp, valleys, mu_max):
    """Valley densities and total dn/dmu, trapezoidal rule in s = sqrt(E)."""
    kt = KB * temp
    pole_distance = np.sqrt(mu_max + 1j * np.pi * kt).imag
    h = pole_distance / 6
    s = np.arange(h, np.sqrt(mu_max + 40 * kt) + h, h)
    energy = s**2
    values, slope = [], 0.0
    for edge, mass, alpha in valleys:
        occupation = expit((mu - edge - energy) / kt)
        empty = expit(-(mu - edge - energy) / kt)
        weight = (h * 2 * energy * np.sqrt(1 + alpha * energy)
                  * (1 + 2 * alpha * energy)
                  * (mass / A)**1.5 / (2 * np.pi**2))
        values.append(np.sum(weight * occupation))
        slope += np.sum(weight * occupation * empty) / kt
    return np.array(values), slope


def boltzmann_density(temp, valleys):
    kt, total = KB * temp, 0.0
    for edge, mass, alpha in valleys:
        value = 2 * (mass * kt / (4 * np.pi * A))**1.5
        if alpha > 0:
            z = 1 / (2 * alpha * kt)
            value *= np.sqrt(2 * z / np.pi) * kve(2, z)
        total += value * np.exp(-edge / kt)
    return total


def zero_temperature_level(n, mass, alpha):
    e0 = A * (3 * np.pi**2 * n)**(2 / 3) / mass
    return 2 * e0 / (1 + np.sqrt(1 + 4 * alpha * e0))


def bracketed_newton(function, lo, hi, tol=1e-12):
    """Root of an increasing function; function returns value and slope."""
    x, previous, trace = hi, np.inf, []
    for _ in range(200):
        value, slope = function(x)
        if value > 0:
            hi = x
        else:
            lo = x
        step = -value / slope
        accept = lo < x + step < hi and abs(value) <= 0.5 * previous
        done = abs(step) < tol
        trace.append((x, value, accept or done))
        if done:
            return x, trace
        previous = abs(value)
        x = x + step if accept else 0.5 * (lo + hi)
    raise RuntimeError("no convergence")


def solve(n_cm3, temp, valleys):
    n = n_cm3 * CM3
    lo = KB * temp * np.log(n / boltzmann_density(temp, valleys))
    hi = zero_temperature_level(n, valleys[0][1], valleys[0][2])

    def residual(mu):
        parts, slope = densities(mu, temp, valleys, hi)
        return np.log(parts.sum() / n), slope / parts.sum()

    assert residual(lo)[0] < 0 < residual(hi)[0]
    mu, trace = bracketed_newton(residual, lo, hi)
    parts, slope = densities(mu, temp, valleys, hi)
    return dict(mu=mu, parts=parts, slope=slope, lo=lo, hi=hi, trace=trace)


def kane_energy(k):
    g = A * k**2 / M_G
    return 2 * g / (1 + np.sqrt(1 + 4 * ALPHA * g))


# Dispersion against diagonalisation of the two-band matrix
for k in (0.1, 0.5, 1.0):
    coupling = np.sqrt(A * k**2 / (M_G * ALPHA))
    matrix = np.array([[0, coupling], [coupling, -1 / ALPHA]])
    assert abs(np.linalg.eigvalsh(matrix)[-1] - kane_energy(k)) < 1e-12

# Main example
N, T = 1e19, 300.0
KT = KB * T
n_main = N * CM3
full = solve(N, T, FULL)
mu = full["mu"]
nonpar = solve(N, T, [GAMMA])["mu"]
par = solve(N, T, [GAMMA_PAR])["mu"]
par_L = solve(N, T, [GAMMA_PAR, L_VALLEY])

# The root against direct integration in k space
e_cut = mu + 40 * KT
k_cut = np.sqrt(M_G * e_cut * (1 + ALPHA * e_cut) / A)
nodes, weights = np.polynomial.legendre.leggauss(200)
kz_max, kt_max = np.sqrt(40 * KT * ML_L / A), np.sqrt(40 * KT * MT_L / A)
kz, wz = kz_max * (nodes + 1) / 2, kz_max * weights / 2
kp, wp = kt_max * (nodes + 1) / 2, kt_max * weights / 2
ellipsoid = A * (kz[:, None]**2 / ML_L + kp[None, :]**2 / MT_L)


def k_space_density(level):
    gamma = quad(lambda k: k**2 / np.pi**2
                 * expit((level - kane_energy(k)) / KT),
                 0, k_cut, epsabs=1e-14, epsrel=1e-11, limit=200)[0]
    occupation = expit((level - DELTA_L - ellipsoid) / KT)
    one_valley = 2 * 2 * np.pi / (2 * np.pi)**3 * 2 * np.sum(
        wz[:, None] * wp[None, :] * kp[None, :] * occupation)
    return gamma + 4 * one_valley


assert k_space_density(mu - 1e-7) < n_main < k_space_density(mu + 1e-7)

# Boltzmann density with the Bessel function against quadrature
direct = quad(lambda k: k**2 / np.pi**2 * np.exp(-kane_energy(k) / KT),
              0, k_cut, epsabs=1e-16, epsrel=1e-11, limit=200)[0]
assert abs(direct / boltzmann_density(T, [GAMMA]) - 1) < 1e-8

# Slope against a central difference
d = 1e-5
difference = (densities(mu + d, T, FULL, full["hi"])[0].sum()
              - densities(mu - d, T, FULL, full["hi"])[0].sum()) / (2 * d)
assert abs(difference / full["slope"] - 1) < 1e-6

# Both bounds and convergence over a wide range; solve() asserts the signs
most_steps, most_bisections = 0, 0
for density in np.logspace(16, 21, 11):
    for temp in (20, 77, 300, 600):
        run = solve(density, temp, FULL)
        assert abs(run["parts"].sum() / (density * CM3) - 1) < 1e-9
        most_steps = max(most_steps, len(run["trace"]))
        most_bisections = max(most_bisections,
                              sum(not row[2] for row in run["trace"]))

# Safeguard on a function for which the first Newton step leaves the bracket
root, trace = bracketed_newton(
    lambda x: (np.arctan(x - 1), 1 / (1 + (x - 1)**2)), -30.0, 10.0)
safeguard_bisections = sum(not row[2] for row in trace)
assert abs(root - 1) < 1e-10 and safeguard_bisections > 0

# Zero-temperature error law, from numerical roots at 5 K
cold = solve(N, 5, [GAMMA])["mu"]
cold_error = solve(N, 5, [GAMMA_PAR])["mu"] - cold
assert abs(cold_error - ALPHA * cold**2) < 2e-6

# Thermal shift: the remainder must scale as the fourth power of T
E0 = zero_temperature_level(n_main, M_G, 0)
MU0 = zero_temperature_level(n_main, M_G, ALPHA)


def thermal_level(temp):
    return MU0 - (np.pi**2 / 12 * (KB * temp)**2 * (1 + 8 * ALPHA * E0)
                  / (E0 * np.sqrt(1 + 4 * ALPHA * E0)))


remainders = [solve(N, t, [GAMMA])["mu"] - thermal_level(t) for t in (30, 60)]
remainder_ratio = remainders[1] / remainders[0]
assert 15 < remainder_ratio < 17

# Unscreened exchange shift of a Gamma electron at the Fermi surface
kf = (3 * np.pi**2 * full["parts"][0])**(1 / 3)
exchange = COULOMB / EPS * kf / np.pi
angular = quad(lambda q: q * np.log((1 + q) / (1 - q)), 0, 1)[0]
assert abs(COULOMB / EPS * kf / np.pi * angular / exchange - 1) < 1e-6

# Screened random donors: rms potential, checked in reciprocal space
kappa = np.sqrt(4 * np.pi * COULOMB / EPS * full["slope"])
v_rms = COULOMB / EPS * np.sqrt(2 * np.pi * n_main / kappa)
spectrum = quad(lambda q: q**2 / (q**2 + 1)**2, 0, np.inf)[0]
variance = (n_main * (4 * np.pi * COULOMB / EPS)**2 * spectrum
            / (2 * np.pi**2 * kappa))
assert abs(variance / v_rms**2 - 1) < 1e-7
gh_x, gh_w = np.polynomial.hermite.hermgauss(24)


def disordered_density(level):
    return sum(w * densities(level + np.sqrt(2) * v_rms * x, T, FULL,
                             1.2)[0].sum()
               for x, w in zip(gh_x, gh_w)) / np.sqrt(np.pi)


mu_disorder = brentq(lambda x: disordered_density(x) - n_main, -0.2, 0.5)

print(f"Gamma mass {M_G} m0, alpha {ALPHA} /eV, permittivity {EPS}")
print(f"L: edge {DELTA_L} eV, ml {ML_L} m0, mt {MT_L} m0, DOS {M_L:.4f} m0")
print(f"X: edge {DELTA_X} eV, ml {ML_X} m0, mt {MT_X} m0, DOS {M_X:.4f} m0")
print(f"doping {N:.1e} cm^-3, T {T:.0f} K, kT {KT:.5f} eV")
print(f"Boltzmann density N_B {boltzmann_density(T, FULL)/CM3:.4e} cm^-3")
print(f"E0 {E0:.5f} eV; bracket {full['lo']:.5f} to {full['hi']:.5f} eV")
for i, (x, value, newton) in enumerate(full["trace"]):
    print(f"evaluation {i+1}: mu {x:.9f} eV, ln(n/N) {value:.2e}, "
          f"{'Newton/end' if newton else 'bisect next'}")
print(f"mu parabolic Gamma          {par:.5f} eV")
print(f"mu parabolic Gamma + L      {par_L['mu']:.5f} eV")
print(f"mu nonparabolic Gamma       {nonpar:.5f} eV")
print(f"mu nonparabolic Gamma + L   {mu:.5f} eV")
print(f"parabolic error {1e3*(par-mu):.2f} meV = {1e3*(par-nonpar):.2f} "
      f"(nonparabolicity) + {1e3*(nonpar-mu):.2f} (L)")
print(f"n_Gamma {full['parts'][0]/CM3:.4e}, "
      f"n_L {full['parts'][1]/CM3:.4e} cm^-3")
print(f"L share {100*full['parts'][1]/n_main:.2f} %; with parabolic Gamma "
      f"{100*par_L['parts'][1]/n_main:.2f} %")
n_par = densities(mu, T, [GAMMA_PAR], full["hi"])[0].sum()
print(f"parabolic Gamma density at true mu {n_par/CM3:.4e} cm^-3")
print(f"dmu/dlnN {1e3*n_main/full['slope']:.2f} meV")
print(f"T=0 Gamma-only error alpha*mu0^2 {1e3*ALPHA*MU0**2:.2f} meV; "
      f"5 K roots {1e3*cold_error:.2f} meV")
print(f"Gamma-only thermal expansion at 300 K {thermal_level(T):.5f} eV")
print(f"thermal remainder ratio, 60 K to 30 K: {remainder_ratio:.2f}")
print("N(cm^-3)  mu_par(eV)  mu_Gamma(eV)  mu_full(eV)  error(meV)  L(%)")
for density in (1e18, 2e18, 5e18, 1e19, 2e19):
    p = solve(density, T, [GAMMA_PAR])["mu"]
    g = solve(density, T, [GAMMA])["mu"]
    f = solve(density, T, FULL)
    print(f"{density:.0e}  {p:.5f}  {g:.5f}  {f['mu']:.5f}  "
          f"{1e3*(p-f['mu']):.2f}  {100*f['parts'][1]/(density*CM3):.3f}")
for temp in (77, 400):
    f = solve(N, temp, FULL)
    p = solve(N, temp, [GAMMA_PAR])["mu"]
    print(f"T {temp} K: mu {f['mu']:.5f} eV, error {1e3*(p-f['mu']):.2f} meV,"
          f" L {100*f['parts'][1]/n_main:.3f} %")
print("Shift of mu at the main doping and 300 K when the model is changed:")
variants = [
    ("X valleys added", FULL + [(DELTA_X, M_X, 0.0)]),
    ("L alpha 0.5 /eV", [GAMMA, (DELTA_L, M_L, 0.5)]),
    ("Gamma alpha 0.7 /eV", [(0.0, M_G, 0.7), L_VALLEY]),
    ("Gamma mass 0.067 m0", [(0.0, 0.067, ALPHA), L_VALLEY]),
    ("L edge lower by 30 meV", [GAMMA, (DELTA_L - 0.03, M_L, 0.0)]),
    ("L edge raised by exchange", [GAMMA, (DELTA_L + exchange, M_L, 0.0)]),
]
for label, valleys in variants:
    changed = solve(N, T, valleys)
    print(f"  {label}: {1e3*(changed['mu']-mu):+.3f} meV, "
          f"L {100*changed['parts'][1]/n_main:.2f} %")
print(f"unscreened exchange at Fermi surface {1e3*exchange:.1f} meV")
print(f"screening length {1/kappa:.2f} nm, 1/kF {1/kf:.2f} nm")
print(f"donor potential rms {1e3*v_rms:.1f} meV; crude classical shift "
      f"{1e3*(mu_disorder-mu):+.1f} meV")
holes = 2 * (M_HOLE * KT / (4 * np.pi * A))**1.5 * np.exp(-(GAP + mu) / KT)
print(f"holes (gap {GAP} eV, mass {M_HOLE} m0) {holes/CM3:.1e} cm^-3")
print(f"sweep 1e16-1e21 cm^-3, 20-600 K: at most {most_steps} evaluations, "
      f"{most_bisections} bisections")
print(f"arctangent safeguard test: {safeguard_bisections} bisections")
print("verified")
```

Output:

```
Gamma mass 0.063 m0, alpha 0.6 /eV, permittivity 12.9
L: edge 0.29 eV, ml 1.9 m0, mt 0.075 m0, DOS 0.5550 m0
X: edge 0.48 eV, ml 1.3 m0, mt 0.23 m0, DOS 0.8522 m0
doping 1.0e+19 cm^-3, T 300 K, kT 0.02585 eV
Boltzmann density N_B 4.2034e+17 cm^-3
E0 0.26866 eV; bracket 0.08193 to 0.23541 eV
evaluation 1: mu 0.235406243 eV, ln(n/N) 1.37e-01, Newton/end
evaluation 2: mu 0.221918086 eV, ln(n/N) 4.47e-03, Newton/end
evaluation 3: mu 0.221449841 eV, ln(n/N) 3.62e-06, Newton/end
evaluation 4: mu 0.221449461 eV, ln(n/N) 2.35e-12, Newton/end
mu parabolic Gamma          0.26658 eV
mu parabolic Gamma + L      0.24005 eV
mu nonparabolic Gamma       0.23172 eV
mu nonparabolic Gamma + L   0.22145 eV
parabolic error 45.13 meV = 34.86 (nonparabolicity) + 10.27 (L)
n_Gamma 9.2856e+18, n_L 7.1435e+17 cm^-3
L share 7.14 %; with parabolic Gamma 14.32 %
parabolic Gamma density at true mu 7.6113e+18 cm^-3
dmu/dlnN 104.92 meV
T=0 Gamma-only error alpha*mu0^2 33.25 meV; 5 K roots 33.25 meV
Gamma-only thermal expansion at 300 K 0.23175 eV
thermal remainder ratio, 60 K to 30 K: 16.04
N(cm^-3)  mu_par(eV)  mu_Gamma(eV)  mu_full(eV)  error(meV)  L(%)
1e+18  0.04617  0.04248  0.04244  3.73  0.072
2e+18  0.08506  0.07866  0.07857  6.49  0.146
5e+18  0.16586  0.14974  0.14888  16.98  0.882
1e+19  0.26658  0.23172  0.22145  45.13  7.144
2e+19  0.42517  0.34932  0.28185  143.32  30.748
T 77 K: mu 0.23516 eV, error 33.36 meV, L 0.003 %
T 400 K: mu 0.20773 eV, error 57.18 meV, L 14.232 %
Shift of mu at the main doping and 300 K when the model is changed:
  X valleys added: -0.009 meV, L 7.14 %
  L alpha 0.5 /eV: -0.368 meV, L 7.39 %
  Gamma alpha 0.7 /eV: -3.002 meV, L 6.38 %
  Gamma mass 0.067 m0: -9.304 meV, L 5.02 %
  L edge lower by 30 meV: -11.010 meV, L 14.52 %
  L edge raised by exchange: +5.129 meV, L 3.61 %
unscreened exchange at Fermi surface 23.1 meV
screening length 2.73 nm, 1/kF 1.54 nm
donor potential rms 46.3 meV; crude classical shift -14.8 meV
holes (gap 1.42 eV, mass 0.5 m0) 2.4e-09 cm^-3
sweep 1e16-1e21 cm^-3, 20-600 K: at most 8 evaluations, 3 bisections
arctangent safeguard test: 5 bisections
verified
```
